# Steady ion drift over two alternating barriers and its sign: a program that tests the result

```python
"""Steady drift of an ion on a periodic line with two sites per cell.

Result under test:  v = L (r1 r2 - l1 l2) / S,   S = r1 + l1 + r2 + l2
  L      period; site A at 0, site B at b, next A at L
  r1, l1 hop rates to the right and left over barrier 1 (between A and B)
  r2, l2 hop rates to the right and left over barrier 2 (between B and next A)
The sign of v is the sign of r1 r2 - l1 l2.  For activated hops at a single
temperature r1 r2 / (l1 l2) = exp(F L / kT), F being the force on the ion.
Spread: D = L^2 (r1 r2 + l1 l2) / (2 S) - v^2 / S.
Program units: nm, eV, s, K; fields in MV/cm (1 MV/cm = 0.1 V/nm).
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq

KB = const.k / const.e                  # eV/K
PLANCK = const.h / const.e              # eV s
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm

# Rough model parameters, regime of a charged vacancy in a memory oxide
L, b = 0.5, 0.2                         # nm
saddle1_x, saddle2_x = 0.10, 0.35       # nm
E_B, E_S1, E_S2 = 0.1, 1.0, 1.2         # eV above site A
attempt = 1e13                          # 1/s
charge = 2                              # elementary charges
field, T = 1.0, 800.0                   # MV/cm, K


def force(E):
    """Force in eV/nm from a field in MV/cm."""
    return charge * 0.1 * E


def hop_rates(E, T1, T2=None, lowering=0.0):
    """Activated rates (r1, l1, r2, l2); barrier i is crossed at Ti."""
    T2 = T1 if T2 is None else T2
    F = force(E)
    s1, s2 = E_S1 - lowering, E_S2 - lowering
    barriers = np.array([s1 - F * saddle1_x,
                         s1 - E_B + F * (b - saddle1_x),
                         s2 - E_B - F * (saddle2_x - b),
                         s2 + F * (L - saddle2_x)])
    return attempt * np.exp(-barriers / (KB * np.array([T1, T1, T2, T2])))


def drift_formula(k):
    r1, l1, r2, l2 = k
    return L * (r1 * r2 - l1 * l2) / sum(k)


def spread_formula(k):
    r1, l1, r2, l2 = k
    S = sum(k)
    return L**2 * (r1 * r2 + l1 * l2) / (2 * S) - drift_formula(k)**2 / S


def chain_moments(k, time):
    """Mean and variance of position on a long chain, start on A at x = 0."""
    r1, l1, r2, l2 = k
    half = 120                          # even: the central site is an A site
    n = 2 * half + 1
    G = np.zeros((n, n))
    for i in range(n):
        right, left = (r1, l2) if i % 2 == 0 else (r2, l1)
        if i + 1 < n:
            G[i + 1, i] += right
            G[i, i] -= right
        if i > 0:
            G[i - 1, i] += left
            G[i, i] -= left
    index = np.arange(n) - half
    x = (index // 2) * L + (index % 2) * b
    p = expm(G * time)[:, half]
    assert abs(p.sum() - 1) < 1e-10 and abs(p[0]) + abs(p[-1]) < 1e-12
    mean = p @ x
    return mean, p @ (x - mean)**2


def chain_drift_and_spread(k):
    """Late-time slopes of mean and half variance, in units with S = 1."""
    scaled = np.array(k) / sum(k)
    m1, v1 = chain_moments(scaled, 30.0)
    m2, v2 = chain_moments(scaled, 36.0)
    return (m2 - m1) / 6.0, (v2 - v1) / 12.0


# --- Drift, transient and spread against the explicit chain, arbitrary rates
rng = np.random.default_rng(4)
counter = np.array([5.0, 2.0, 0.2, 1.0])
cases = [counter] + [np.exp(rng.normal(0, 1, 4)) for _ in range(12)]
signs = set()
worst_drift = 0.0
for k in cases:
    S = sum(k)
    v_chain, D_chain = chain_drift_and_spread(k)
    worst_drift = max(worst_drift, abs(v_chain - drift_formula(k) / S))
    assert abs(v_chain - drift_formula(k) / S) < 1e-8
    assert abs(D_chain - spread_formula(k) / S) < 1e-7
    assert np.sign(v_chain) == np.sign(k[0] * k[2] - k[1] * k[3])
    signs.add(np.sign(v_chain))
    r1, l1, r2, l2 = k
    wA, wB = b * r1 - (L - b) * l2, (L - b) * r2 - b * l1
    pA = (l1 + r2) / S
    t = 1 / S
    shift = drift_formula(k) * t + (1 - pA) * (wA - wB) * (1 - np.exp(-S * t)) / S
    assert abs(chain_moments(k, t)[0] - shift) < 1e-9
assert signs == {-1.0, 1.0}

# --- More forward than backward rate in total, yet backward drift
counter_v = chain_drift_and_spread(counter)[0] * sum(counter)
assert counter[0] + counter[2] > counter[1] + counter[3] and counter_v < 0

# --- Smooth tilted potential: product ratio and motion of the extrema
q = 2 * np.pi / L


def V(x):
    return (-0.5 * np.cos(2 * q * x) + 0.08 * np.sin(q * x)
            + 0.06 * np.cos(q * x))


def V_slope(x):
    return (q * np.sin(2 * q * x) + 0.08 * q * np.cos(q * x)
            - 0.06 * q * np.sin(q * x))


def V_curvature(x):
    return (2 * q**2 * np.cos(2 * q * x) - 0.08 * q**2 * np.sin(q * x)
            - 0.06 * q**2 * np.cos(q * x))


def extrema(F):
    """Left saddle, well A, saddle 1, well B, saddle 2 of V - F x."""
    return np.array([brentq(lambda x: V_slope(x) - F, (c - 0.12) * L,
                            (c + 0.12) * L, xtol=1e-14)
                     for c in (-0.25, 0.0, 0.25, 0.5, 0.75)])


def landscape_barriers(points, F):
    """Barriers for r1, l1, r2, l2 at the given extremum positions."""
    sL, A, s1, B, s2 = V(points) - F * points
    return np.array([s1 - A, s1 - B, s2 - B, sL - A])


for E in (-2.0, 0.0, 1.0, 3.0):
    F = force(E)
    pts = extrema(F)
    wells = pts[[1, 3, 3, 1]]
    k = np.sqrt(V_curvature(wells)) * np.exp(-landscape_barriers(pts, F) / (KB * T))
    assert abs(np.log(k[0] * k[2] / (k[1] * k[3])) - F * L / (KB * T)) < 1e-9
F = force(field)
saddle_motion = np.max(np.abs(landscape_barriers(extrema(F), F)
                              - landscape_barriers(extrema(0.0), F)))

# --- Worked example, also on the chain
k = hop_rates(field, T)
S = sum(k)
v = drift_formula(k)
D = spread_formula(k)
v_chain, D_chain = chain_drift_and_spread(k)
assert abs(v_chain * S / v - 1) < 1e-6 and abs(D_chain * S / D - 1) < 1e-6
affinity = np.log(k[0] * k[2] / (k[1] * k[3]))
assert abs(affinity - F * L / (KB * T)) < 1e-9

# --- Zero field: no drift in spite of unequal barriers; Einstein relation
k0 = hop_rates(0.0, T)
v0_chain, D0_chain = chain_drift_and_spread(k0)
assert abs(v0_chain) < 1e-10
D0 = D0_chain * sum(k0)
assert abs(D0 / (L**2 * k0[0] * k0[2] / sum(k0)) - 1) < 1e-6
small = 0.01
kp, km = hop_rates(small, T), hop_rates(-small, T)
slope = (chain_drift_and_spread(kp)[0] * sum(kp)
         - chain_drift_and_spread(km)[0] * sum(km)) / (2 * small)   # nm/s per MV/cm
einstein = force(1.0) * D0 / (KB * T)
assert abs(slope / einstein - 1) < 1e-3   # cubic term of v(E) at the finite step

# --- Barriers crossed at two temperatures: drift against the force
T_hot = T + 25.0


def chain_v_two_T(E):
    kk = hop_rates(E, T_hot, T)
    return chain_drift_and_spread(kk)[0] * sum(kk)


opposing = -0.01
v_against = chain_v_two_T(opposing)
assert v_against > 0
stall = brentq(chain_v_two_T, -0.2, 0.0, xtol=1e-10)
stall_formula = -E_B * (1 / T - 1 / T_hot) / (b / T_hot + (L - b) / T) / force(1.0)
assert abs(stall / stall_formula - 1) < 1e-4

# --- Size of neglected effects (rough inputs)
density, permittivity, breakdown, anion_sites = 0.1, 20.0, 4.0, 50.0
spacing = density**(-1 / 3)
pair_energy = charge**2 * COULOMB / (permittivity * spacing)
pair_field = charge * COULOMB / (permittivity * spacing**2) * 10   # MV/cm
T_use = 358.0
dipole = 0.1                             # e nm


def wigner(temp):
    return 1 + (PLANCK * attempt / (KB * temp))**2 / 24


def speed(E, temp, lowering=0.0):
    return drift_formula(hop_rates(E, temp, lowering=lowering))


film = 5.0
cross = film / v
slow_barrier = L * (k[0] * k[2] - k[1] * k[3]) / (k[0] + k[1])

print(f"period L, site B position: {L:.2f}, {b:.2f} nm")
print(f"saddle positions 1, 2: {saddle1_x:.2f}, {saddle2_x:.2f} nm")
print(f"energies of B, saddle 1, saddle 2 above A: {E_B:.1f}, {E_S1:.1f}, {E_S2:.1f} eV")
print(f"attempt frequency: {attempt:.1e} 1/s; ion charge: {charge} e")
print(f"field: {field:.1f} MV/cm; temperature: {T:.0f} K")
print(f"thermal energy kT: {KB * T:.5f} eV")
print(f"force times period F L: {F * L:.3f} eV")
print(f"rate r1 (A to B, right): {k[0]:.4e} 1/s")
print(f"rate l1 (B to A, left): {k[1]:.4e} 1/s")
print(f"rate r2 (B to next A, right): {k[2]:.4e} 1/s")
print(f"rate l2 (A to previous B, left): {k[3]:.4e} 1/s")
print(f"rate sum S: {S:.4e} 1/s")
print(f"forward product r1 r2: {k[0] * k[2]:.4e} 1/s^2")
print(f"backward product l1 l2: {k[1] * k[3]:.4e} 1/s^2")
print(f"ln(r1 r2 / l1 l2): {affinity:.4f}")
print(f"steady occupations of A, B: {(k[1] + k[2]) / S:.4f}, {(k[0] + k[3]) / S:.4f}")
print(f"net current J: {v / L:.4e} cells/s")
print(f"drift velocity, formula: {v:.4e} nm/s = {10 * v:.4e} angstrom/s")
print(f"drift velocity, explicit chain: {v_chain * S:.4e} nm/s")
print(f"drift velocity, only barrier 2 limiting: {slow_barrier:.4e} nm/s")
print(f"velocity by weak-field law at this field: {einstein * field:.4e} nm/s")
print(f"mobility v/E at this field: {v * 1e-7 / (field * 1e6):.3e} cm2/Vs")
print(f"weak-field mobility: {einstein * 1e-13:.3e} cm2/Vs")
print(f"diffusion coefficient, zero field: {D0:.4e} nm2/s")
print(f"diffusion coefficient, at field: {D:.4e} nm2/s")
print(f"mean time to drift {film:.0f} nm: {cross:.3e} s")
print(f"random spread in that time: {np.sqrt(2 * D * cross):.2f} nm")
print(f"relaxation time 1/S: {1 / S:.3e} s")
print(f"counterexample rates r1, l1, r2, l2: {counter} 1/s")
print(f"counterexample velocity from chain, same L and b: {counter_v:.4f} nm/s")
print(f"largest chain-formula gap in v/S, {len(cases)} rate sets: {worst_drift:.1e} nm")
print(f"two temperatures, barriers 1 and 2: {T_hot:.0f}, {T:.0f} K")
print(f"velocity there at field {opposing:.2f} MV/cm: {v_against:.3e} nm/s")
print(f"stall field there: {stall:.4f} MV/cm")
print(f"rough vacancy density: {density * 1e21:.1e} 1/cm3; spacing: {spacing:.2f} nm")
print(f"rough relative permittivity: {permittivity:.0f}")
print(f"pair energy at that spacing: {pair_energy:.3f} eV")
print(f"field of one neighbour: {pair_field:.3f} MV/cm")
print(f"speed factor, neighbour field added: {speed(field + pair_field, T) / v:.3f}")
print(f"speed factor, neighbour field subtracted: {speed(field - pair_field, T) / v:.3f}")
print(f"blocked sites (rough {anion_sites:.0f} anion sites/nm3): {100 * density / anion_sites:.2f} %")
print(f"field / rough breakdown field of {breakdown:.0f} MV/cm: {field / breakdown:.2f}")
print(f"tunnelling factor (Wigner) at {T:.0f} K: {wigner(T):.4f}")
print(f"tunnelling factor (Wigner) at {T_use:.0f} K: {wigner(T_use):.4f}")
print(f"largest barrier change by moving extrema: {saddle_motion:.2e} eV")
print(f"speed factor, extra saddle dipole along the field, {dipole:.1f} e nm: {speed(field, T, dipole * 0.1 * field) / v:.3f}")
print(f"speed factor, 50 K hotter: {speed(field, T + 50) / v:.3f}")
print(f"speed at {T_use:.0f} K, same field: {speed(field, T_use):.3e} nm/s")
print("done: every assertion held")
```

Running it gives:

```
period L, site B position: 0.50, 0.20 nm
saddle positions 1, 2: 0.10, 0.35 nm
energies of B, saddle 1, saddle 2 above A: 0.1, 1.0, 1.2 eV
attempt frequency: 1.0e+13 1/s; ion charge: 2 e
field: 1.0 MV/cm; temperature: 800 K
thermal energy kT: 0.06894 eV
force times period F L: 0.100 eV
rate r1 (A to B, right): 6.7030e+06 1/s
rate l1 (B to A, left): 1.6005e+07 1/s
rate r2 (B to next A, right): 1.8168e+06 1/s
rate l2 (A to previous B, left): 1.7838e+05 1/s
rate sum S: 2.4703e+07 1/s
forward product r1 r2: 1.2178e+13 1/s^2
backward product l1 l2: 2.8549e+12 1/s^2
ln(r1 r2 / l1 l2): 1.4506
steady occupations of A, B: 0.7214, 0.2786
net current J: 3.7740e+05 cells/s
drift velocity, formula: 1.8870e+05 nm/s = 1.8870e+06 angstrom/s
drift velocity, explicit chain: 1.8870e+05 nm/s
drift velocity, only barrier 2 limiting: 2.0528e+05 nm/s
velocity by weak-field law at this field: 1.5351e+05 nm/s
mobility v/E at this field: 1.887e-08 cm2/Vs
weak-field mobility: 1.535e-08 cm2/Vs
diffusion coefficient, zero field: 5.2914e+04 nm2/s
diffusion coefficient, at field: 7.4625e+04 nm2/s
mean time to drift 5 nm: 2.650e-05 s
random spread in that time: 1.99 nm
relaxation time 1/S: 4.048e-08 s
counterexample rates r1, l1, r2, l2: [5.  2.  0.2 1. ] 1/s
counterexample velocity from chain, same L and b: -0.0610 nm/s
largest chain-formula gap in v/S, 13 rate sets: 2.2e-15 nm
two temperatures, barriers 1 and 2: 825, 800 K
velocity there at field -0.01 MV/cm: 3.229e+03 nm/s
stall field there: -0.0307 MV/cm
rough vacancy density: 1.0e+20 1/cm3; spacing: 2.15 nm
rough relative permittivity: 20
pair energy at that spacing: 0.134 eV
field of one neighbour: 0.310 MV/cm
speed factor, neighbour field added: 1.420
speed factor, neighbour field subtracted: 0.641
blocked sites (rough 50 anion sites/nm3): 0.20 %
field / rough breakdown field of 4 MV/cm: 0.25
tunnelling factor (Wigner) at 800 K: 1.0150
tunnelling factor (Wigner) at 358 K: 1.0749
largest barrier change by moving extrema: 1.31e-04 eV
speed factor, extra saddle dipole along the field, 0.1 e nm: 1.156
speed factor, 50 K hotter: 2.485
speed at 358 K, same field: 5.164e-04 nm/s
done: every assertion held
```
